# Second-Order Barrier Errors from Learned Potentials: test program

```python
"""Energy shift of a stationary point caused by a small smooth model error.

Result under test: if V has a stationary point r0 with Hessian H, and the
learned energy is V + lam*d, the learned stationary energy is
    V(r0) + lam*d(r0) - (lam^2/2) g.H^-1.g + O(lam^3),   g = grad d at r0.
The barrier error is the saddle shift minus the minimum shift.

Model: x = hop coordinate, y = host-lattice displacement (both nm), energy eV,
    V = E0 (1 - x^2/a^2)^2 + (k/2)(y - c x)^2,   d = A sin(q.r + phase).
The parameters are round values. Barrier and hop length are roughly those of
interstitial oxygen in silicon, but the vibrational modes are not.
The wave d stands in for a learned error that breaks the symmetry between the
two equivalent wells. An error that keeps this symmetry has g = 0 at the saddle,
so the saddle would not move and would have no second-order shift.
Barrier errors and rate ratios below are for hops out of the left well (x = -a).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import logsumexp

E0, a, k, c = 2.5, 0.1, 1000.0, 0.5
A, q, PHASE = 0.06, np.array([40.0, 30.0]), 0.3
T = 1300.0
KB = const.k / const.e                      # eV/K
SADDLE = np.array([0.0, 0.0])
WELL = np.array([-a, -c * a])


def V(r):
    x, y = r
    return E0 * (1 - (x / a)**2)**2 + 0.5 * k * (y - c * x)**2


def V_grad(r):
    x, y = r
    s = y - c * x
    return np.array([-4 * E0 * x / a**2 * (1 - (x / a)**2) - k * c * s, k * s])


def V_hess(r):
    x = r[0]
    hxx = -4 * E0 / a**2 * (1 - 3 * (x / a)**2) + k * c**2
    return np.array([[hxx, -k * c], [-k * c, k]])


def d(r, phase=PHASE):
    return A * np.sin(q[0] * r[0] + q[1] * r[1] + phase)


def d_grad(r, phase=PHASE):
    return A * np.cos(q @ r + phase) * q


def d_hess(r, phase=PHASE):
    return -A * np.sin(q @ r + phase) * np.outer(q, q)


def newton(start, grad, hess):
    r = np.array(start, float)
    for _ in range(30):
        r = r - np.linalg.solve(hess(r), grad(r))
    assert np.max(np.abs(grad(r))) < 1e-9
    return r


def learned_point(start, lam=1.0, phase=PHASE):
    return newton(start,
                  lambda r: V_grad(r) + lam * d_grad(r, phase),
                  lambda r: V_hess(r) + lam * d_hess(r, phase))


def full_shift(start, lam=1.0, phase=PHASE):
    r = learned_point(start, lam, phase)
    return V(r) + lam * d(r, phase) - V(start)


# Derivatives against central differences at a generic point
probe, h = np.array([0.031, -0.012]), 1e-5
for f, g in ((V, V_grad), (d, d_grad), (V_grad, V_hess), (d_grad, d_hess)):
    numeric = np.array([(f(probe + h * e) - f(probe - h * e)) / (2 * h)
                        for e in np.eye(2)])
    assert np.allclose(numeric, g(probe), rtol=1e-4, atol=1e-3)

# Orders of the shift at both stationary points, against full Newton searches
res = {}
for name, r0, index in (("saddle", SADDLE, 1), ("minimum", WELL, 0)):
    assert np.max(np.abs(V_grad(r0))) < 1e-9
    H, g, D = V_hess(r0), d_grad(r0), d_hess(r0)
    u = -np.linalg.solve(H, g)
    first = d(r0)
    second = -0.5 * g @ np.linalg.solve(H, g)
    third = 0.5 * u @ D @ u + 24 * E0 * r0[0] / a**4 * u[0]**3 / 6
    lam = 0.05
    plus, minus = full_shift(r0, lam), full_shift(r0, -lam)
    even = (plus + minus) / (2 * lam**2)
    odd = ((plus - minus) / 2 - lam * first) / lam**3
    assert abs(even / second - 1) < 1e-2
    assert abs(odd / third - 1) < 1e-2
    full = full_shift(r0)
    assert abs(full - first - second - third) < 0.4 * abs(third)
    r1 = learned_point(r0)
    HL = V_hess(r1) + d_hess(r1)
    assert np.sum(np.linalg.eigvalsh(HL) < 0) == index
    res[name] = dict(first=first, second=second, third=third, full=full,
                     g=g, r1=r1, move=np.linalg.norm(r1 - r0), HL=HL, H=H,
                     e=A * abs(q @ np.linalg.solve(H, q)))
S, M = res["saddle"], res["minimum"]
err = {key: S[key] - M[key] for key in ("first", "second", "third", "full")}

# Modes at the saddle: a uniform error force along one mode at a time
kappa, modes = np.linalg.eigh(S["H"])
mode_terms = -0.5 * (modes.T @ S["g"])**2 / kappa
tilt_shift = []
for i in range(2):
    tilt = 1.0 * modes[:, i]                # eV/nm
    r = newton(SADDLE, lambda z: V_grad(z) + tilt, V_hess)
    tilt_shift.append(V(r) + tilt @ r - V(SADDLE))
    assert abs(tilt_shift[i] / (-0.5 / kappa[i]) - 1) < 1e-2
assert tilt_shift[0] > 0 > tilt_shift[1]


# Reference energy recovered from one reference force at the learned point
def recovered(r0, lam=1.0):
    r = learned_point(r0, lam)
    F = -V_grad(r)
    HL = V_hess(r) + lam * d_hess(r)
    return V(r) - 0.5 * F @ np.linalg.solve(HL, F)


for r0 in (SADDLE, WELL):
    ratio = (recovered(r0, 0.02) - V(r0)) / (recovered(r0, 0.01) - V(r0))
    assert abs(ratio / 8 - 1) < 0.03        # remainder is of third order
barrier_sp = V(S["r1"]) - V(M["r1"])
barrier_rec = recovered(SADDLE) - recovered(WELL)
assert abs(barrier_rec - E0) < abs(barrier_sp - E0)

# Bias left by an error whose phase is uniformly distributed
phases = 2 * np.pi * np.arange(64) / 64
samples = np.array([full_shift(SADDLE, 1.0, p) - full_shift(WELL, 1.0, p)
                    for p in phases])
bias = -0.25 * A**2 * (q @ np.linalg.solve(S["H"], q)
                       - q @ np.linalg.solve(M["H"], q))
assert abs(samples.mean() / bias - 1) < 0.02


# Rough error A sin(Qx + phase): y relaxes to c x, so zeros in x are counted
def count_points(Q):
    xs = np.linspace(-0.03, 0.03, 6000)
    slope = np.array([V_grad((x, c * x))[0] for x in xs])
    slope = slope + A * Q * np.cos(Q * xs + PHASE)
    return int(np.sum(slope[1:] * slope[:-1] < 0))


Q_smooth, Q_rough = 50.0, 250.0
hinv_xx = abs(np.linalg.inv(S["H"])[0, 0])
n_smooth, n_rough = count_points(Q_smooth), count_points(Q_rough)
assert n_smooth == 1 and n_rough > 1

# Zero mode: free three-atom chain, pseudo-inverse against pinning one atom
X = sp.symbols("x1:4")
b1, b2, b3 = X[1] - X[0], X[2] - X[1], X[2] - X[0]
chain = ((1 - sp.exp(1 - b1))**2 + (1 - sp.exp(1 - b2))**2
         + sp.Rational(3, 10) * (1 - sp.exp(sp.Rational(9, 5) - b3))**2)
chain_err = sp.sin(2 * b1) + b3**2 / 2
fn = {}
for tag, ex in (("V", chain), ("d", chain_err)):
    fn[tag] = [sp.lambdify(X, obj, "numpy") for obj in
               (ex, [sp.diff(ex, s) for s in X], sp.hessian(ex, X))]


def pinned(lam):
    def grad(z):
        return (np.array(fn["V"][1](0.0, *z), float)
                + lam * np.array(fn["d"][1](0.0, *z), float))[1:]

    def hess(z):
        return (np.array(fn["V"][2](0.0, *z), float)
                + lam * np.array(fn["d"][2](0.0, *z), float))[1:, 1:]
    z = newton([1.0, 1.95], grad, hess)
    return z, fn["V"][0](0.0, *z) + lam * fn["d"][0](0.0, *z)


z0, e0 = pinned(0.0)
lam = 0.005
chain_full = (pinned(lam)[1] + pinned(-lam)[1] - 2 * e0) / (2 * lam**2)
Hc = np.array(fn["V"][2](0.0, *z0), float)
gc = np.array(fn["d"][1](0.0, *z0), float)
chain_formula = -0.5 * gc @ np.linalg.pinv(Hc, rcond=1e-9) @ gc
assert np.min(np.abs(np.linalg.eigvalsh(Hc))) < 1e-10
assert abs(chain_full / chain_formula - 1) < 5e-3

# Classical free-energy barrier by quadrature, dividing plane at fixed x
xg = np.arange(-0.2, 0.03, 1e-4)
eta = np.arange(-0.08, 0.08, 5e-4)
XG, ETA = np.meshgrid(xg, eta, indexing="ij")
grid = (XG, c * XG + ETA)
V_ref, V_learned = V(grid), V(grid) + d(grid)


def free_barrier(energy, temp):
    kt = KB * temp
    profile = -kt * logsumexp(-energy / kt, axis=1)
    near = np.where(np.abs(xg) < 0.03)[0]
    top = near[np.argmax(profile[near])]
    return profile[top] + kt * logsumexp(-profile[:top + 1] / kt)


def free_error(temp):
    return free_barrier(V_learned, temp) - free_barrier(V_ref, temp)


assert abs(free_error(20.0) - err["full"]) < 3e-4   # cold limit is static
thermal = free_error(T)

# Harmonic quantum factor of the rate (zero-point motion, shallow tunnelling)
mass = np.array([15.999, 28.085]) * const.atomic_mass


def quanta(H):
    w2 = np.linalg.eigvalsh(H * const.e * 1e18 / np.sqrt(np.outer(mass, mass)))
    return np.sign(w2) * np.sqrt(np.abs(w2)) * const.hbar / const.e   # eV


def quantum_factor(H_min, H_sad):
    m, s = quanta(H_min) / (2 * KB * T), quanta(H_sad) / (2 * KB * T)
    assert s[0] < 0 < s[1] and abs(s[0]) < np.pi
    return (np.prod(np.sinh(m) / m) / (np.sinh(s[1]) / s[1])
            * s[0] / np.sin(s[0]))


qf_ref = quantum_factor(M["H"], S["H"])
qf_learned = quantum_factor(M["HL"], S["HL"])
quantum_err = -KB * T * np.log(qf_learned / qf_ref)


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("reference barrier E0", E0, "eV")
show("half hop length a", a, "nm")
show("lattice stiffness k", k, "eV/nm^2", ".0f")
show("coupling c", c)
show("error amplitude A", A, "eV")
print(f"error wave vector q: {q[0]:.0f}, {q[1]:.0f} 1/nm")
show("error phase", PHASE, "rad")
for name, R in res.items():
    Hn = R["H"]
    print(f"{name} Hessian xx, xy, yy: {Hn[0,0]:.0f}, {Hn[0,1]:.0f}, "
          f"{Hn[1,1]:.0f} eV/nm^2")
    print(f"{name} error gradient: {R['g'][0]:.3f}, {R['g'][1]:.3f} eV/nm")
    show(f"{name} displacement", R["move"], "nm", ".5f")
    show(f"{name} smoothness number A|q.H^-1.q|", R["e"])
    for key in ("first", "second", "third"):
        show(f"{name} {key}-order shift", 1e3 * R[key], "meV")
    show(f"{name} full shift", 1e3 * R["full"], "meV")
for key in ("first", "second", "third"):
    show(f"barrier error, {key}-order term", 1e3 * err[key], "meV")
show("barrier error, first + second",
     1e3 * (err["first"] + err["second"]), "meV")
show("barrier error, full search", 1e3 * err["full"], "meV")
show("learned barrier, full search", E0 + err["full"], "eV", ".5f")
for i, name in enumerate(("unstable", "stable")):
    print(f"saddle {name} mode: curvature {kappa[i]:.1f} eV/nm^2, "
          f"term {1e3 * mode_terms[i]:.3f} meV")
show("reference barrier at learned geometries", barrier_sp, "eV", ".5f")
show("same with force correction", barrier_rec, "eV", ".5f")
show("phase-averaged barrier error, full", 1e3 * samples.mean(), "meV")
show("phase-averaged barrier error, formula", 1e3 * bias, "meV")
show("rms barrier error over phases",
     1e3 * np.sqrt(np.mean(samples**2)), "meV")
for Q, n in ((Q_smooth, n_smooth), (Q_rough, n_rough)):
    print(f"wave Q = {Q:.0f} 1/nm: smoothness number "
          f"{A * Q**2 * hinv_xx:.2f}, stationary points near saddle {n}")
print(f"chain second-order coefficient, full and pseudo-inverse: "
      f"{chain_full:.5f}, {chain_formula:.5f}")
show("temperature", T, "K", ".0f")
show("thermal energy kT", 1e3 * KB * T, "meV", ".1f")
show("rate ratio learned/reference from left well, static",
     np.exp(-err["full"] / (KB * T)))
show("classical free-energy barrier error", 1e3 * thermal, "meV")
show("rate ratio learned/reference from left well, classical thermal",
     np.exp(-thermal / (KB * T)))
show("unstable-mode quantum at saddle", 1e3 * abs(quanta(S["H"])[0]),
     "meV", ".1f")
show("quantum factor of reference rate", qf_ref, "", ".4f")
show("quantum part of barrier error", 1e3 * quantum_err, "meV")
print("finished without a failed check")
```

Running it gives:

```
reference barrier E0: 2.500 eV
half hop length a: 0.100 nm
lattice stiffness k: 1000 eV/nm^2
coupling c: 0.500
error amplitude A: 0.060 eV
error wave vector q: 40, 30 1/nm
error phase: 0.300 rad
saddle Hessian xx, xy, yy: -750, -500, 1000 eV/nm^2
saddle error gradient: 2.293, 1.720 eV/nm
saddle displacement: 0.00302 nm
saddle smoothness number A|q.H^-1.q|: 0.128
saddle first-order shift: 17.731 meV
saddle second-order shift: 3.491 meV
saddle third-order shift: -0.132 meV
saddle full shift: 21.082 meV
minimum Hessian xx, xy, yy: 2250, -500, 1000 eV/nm^2
minimum error gradient: 1.124, 0.843 eV/nm
minimum displacement: 0.00165 nm
minimum smoothness number A|q.H^-1.q|: 0.145
minimum first-order shift: 53.007 meV
minimum second-order shift: -0.953 meV
minimum third-order shift: -0.117 meV
minimum full shift: 51.923 meV
barrier error, first-order term: -35.276 meV
barrier error, second-order term: 4.444 meV
barrier error, third-order term: -0.014 meV
barrier error, first + second: -30.832 meV
barrier error, full search: -30.841 meV
learned barrier, full search: 2.46916 eV
saddle unstable mode: curvature -882.8 eV/nm^2, term 4.000 meV
saddle stable mode: curvature 1132.8 eV/nm^2, term -0.509 meV
reference barrier at learned geometries: 2.49557 eV
same with force correction: 2.50001 eV
phase-averaged barrier error, full: 4.085 meV
phase-averaged barrier error, formula: 4.084 meV
rms barrier error over phases: 32.653 meV
wave Q = 50 1/nm: smoothness number 0.15, stationary points near saddle 1
wave Q = 250 1/nm: smoothness number 3.75, stationary points near saddle 3
chain second-order coefficient, full and pseudo-inverse: -0.89523, -0.89518
temperature: 1300 K
thermal energy kT: 112.0 meV
rate ratio learned/reference from left well, static: 1.317
classical free-energy barrier error: -26.279 meV
rate ratio learned/reference from left well, classical thermal: 1.264
unstable-mode quantum at saddle: 47.1 meV
quantum factor of reference rate: 1.0263
quantum part of barrier error: 0.006 meV
finished without a failed check
```
